# Dynamic roll-off of phonon thermal conductivity under an oscillating temperature gradient: a numerical check

```python
"""
Dynamic thermal conductivity of relaxation-time phonons.

Result under test, for temperature T0 + Re[G x exp(-i W t)]:
  kappa(W) = sum C vx^2 tau (1 - i h W tau) / (1 - i W tau)^2
C: mode heat capacity per volume, vx: velocity along the gradient,
tau: relaxation time, W: angular frequency of the gradient,
h: share of the equilibrium heating C dT/dt given directly to each mode.
h = 1 gives the single-pole law C vx^2 tau / (1 - i W tau).
h = 0 (heat arrives only through scattering) gives a double pole.

Spectral model: three equal Debye branches, scattering rate A omega^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad

# ---------- kinetic equation integrated along phonon paths ----------
# Units here: C = 1, speed = 1, tau = 1; directions are isotropic.
mu, mu_weight = np.polynomial.legendre.leggauss(24)
mu_weight = mu_weight / 2


def kinetic_moments(temperature, heating, x_end, t_end):
    """Energy density and flux at (x_end, t_end) from the path equation."""
    def rate_of_change(t, energy):
        x = x_end + mu * (t - t_end)
        return temperature(x, t) - energy + heating(x, t)
    path = solve_ivp(rate_of_change, (t_end - 45, t_end), np.zeros(mu.size),
                     method="DOP853", rtol=1e-9, atol=1e-11)
    assert path.success
    final = path.y[:, -1]
    return np.sum(mu_weight * final), np.sum(mu_weight * mu * final)


worst_path_error = 0.0
x_probe = 0.7
for W in (0.3, 1.0, 3.0):
    for h in (0.0, 0.5, 1.0):
        energy_response = (1 - 1j * h * W) / (1 - 1j * W)
        kappa_formula = energy_response / (1 - 1j * W) / 3
        for phase in (0.0, np.pi / 2):
            energy, flux = kinetic_moments(
                lambda x, t: x * np.cos(W * t),
                lambda x, t: -h * W * x * np.sin(W * t),
                x_probe, phase / W)
            turn = np.exp(-1j * phase)
            error = max(abs(flux + (kappa_formula * turn).real),
                        abs(energy - x_probe * (energy_response * turn).real))
            worst_path_error = max(worst_path_error, error)
assert worst_path_error < 1e-6

# A pulsed gradient tests the memory kernel exp(-s/tau).
pulse_time = 0.8
_, pulse_flux = kinetic_moments(
    lambda x, t: x * np.exp(-t**2),
    lambda x, t: -2 * t * x * np.exp(-t**2), 0.4, pulse_time)
memory_flux = -quad(lambda s: np.exp(-s - (pulse_time - s)**2) / 3,
                    0, 20, points=[pulse_time])[0]
assert abs(pulse_flux - memory_flux) < 1e-6


def direction_average(decay, qv):
    """Mean of mu^2 / (decay + i qv mu) over isotropic directions."""
    ratio = qv / decay
    return (1 - np.arctan(ratio) / ratio) / (ratio * qv)


# A sinusoidal profile sin(q x)/q tests the nonuniform-gradient response.
for W, q in ((0.5, 1.5), (2.0, 0.8)):
    for phase in (0.0, np.pi / 2):
        _, flux = kinetic_moments(
            lambda x, t: np.sin(q * x) / q * np.cos(W * t),
            lambda x, t: -W * np.sin(q * x) / q * np.sin(W * t),
            0.0, phase / W)
        expected = -(direction_average(1 - 1j * W, q)
                     * np.exp(-1j * phase)).real
        assert abs(flux - expected) < 1e-6

# ---------- silicon-like spectral example ----------
kB, hbar = const.k, const.hbar
temperature_K = 300.0
speed = 6400.0               # m/s
cell_density = 2.5e28        # 1/m^3
A = 5e-17                    # s
wafer = 0.5e-3               # m
k_max = (6 * np.pi**2 * cell_density)**(1 / 3)
omega_D = speed * k_max
W_D = A * omega_D**2
heat_capacity = 3 * cell_density * kB
kappa0 = kB * omega_D / (2 * np.pi**2 * speed * A)

node, node_weight = np.polynomial.legendre.leggauss(500)
s = (node + 1) / 2
k = k_max * s**3             # dense sampling of long waves
dk = k_max * 3 * s**2 * node_weight / 2


def conductivity(W, h=1.0, extra_rate=0.0, flattened=False,
                 quantum=False, depth=None):
    """Sum over wavevectors of the three equal branches, W/(m K)."""
    if flattened:
        angle = np.pi * k / (2 * k_max)
        omega = speed * 2 * k_max / np.pi * np.sin(angle)
        group = speed * np.cos(angle)
    else:
        omega = speed * k
        group = speed * np.ones_like(k)
    heat = kB * np.ones_like(k)
    if quantum:
        half = hbar * omega / (2 * kB * temperature_K)
        heat = kB * (half / np.sinh(half))**2
    rate = A * omega**2 + extra_rate
    decay = rate - 1j * W
    if depth is None:
        response = (rate - 1j * h * W) / decay**2 / 3
    else:
        response = direction_average(decay, speed / depth)
    return 3 * np.sum(dk * k**2 / (2 * np.pi**2) * heat * group**2 * response)


def closed_ratio(W):
    z = np.sqrt(-1j * W / W_D)
    return 1 - z * np.arctan(1 / z)


def loss(W, **options):
    """Fractional drop of the real part from its own static value."""
    static = {key: val for key, val in options.items() if key != "h"}
    return 1 - conductivity(W, **options).real / conductivity(0, **static).real


assert abs(conductivity(0) / kappa0 - 1) < 1e-9
for relative_W in (1e-5, 1e-3, 0.1, 1.0, 10.0):
    W = relative_W * W_D
    assert abs(conductivity(W) / kappa0 - closed_ratio(W)) < 1e-8

# Low-frequency square-root law; the next term is of relative order z.
W = 1e-6 * W_D
z_small = np.sqrt(-1j * W / W_D)
slope_single = (1 - conductivity(W) / kappa0) / z_small
slope_double = (1 - conductivity(W, h=0) / kappa0) / z_small
assert abs(slope_single - np.pi / 2) < 2e-3
assert abs(slope_double - 3 * np.pi / 4) < 4e-3

# High-frequency tail.
tail = conductivity(100 * W_D).real / kappa0
assert abs(tail / (0.2 * 100**-2) - 1) < 1e-3

# Sum rule; the cut tail above 1e4 W_D is about 4e-5 of the total.
area = quad(lambda u: closed_ratio(W_D * np.exp(u)).real * np.exp(u),
            np.log(1e-8), np.log(1e4), limit=300)[0] * kappa0 * W_D
area_expected = np.pi / 2 * heat_capacity * speed**2 / 3
assert abs(area / area_expected - 1) < 2e-4

# ---------- main case and neglected effects ----------
frequency = 100e6
W = 2 * np.pi * frequency
kappa = conductivity(W)
tau_gray = 3 * kappa0 / (heat_capacity * speed**2)
gray_loss = 1 - (1 / (1 - 1j * W * tau_gray)).real
omega_cross = np.sqrt(W / A)
depth = np.sqrt(2 * kappa0 / heat_capacity / W)
nonuniform_loss = 1 - conductivity(W, depth=depth).real / kappa0
boundary_rate = speed / wafer
kappa_bose = conductivity(0, quantum=True).real
kappa_flat = conductivity(0, flattened=True).real
kappa_wafer = conductivity(0, extra_rate=boundary_rate).real
gradient = 1e5               # K/m
source_power = heat_capacity * W * (speed / W) * gradient

assert loss(W) > 100 * gray_loss
assert nonuniform_loss > 2 * loss(W)
assert omega_cross > 100 * W

print("TESTS")
print(f"largest path-integration error (C=v=tau=1): {worst_path_error:.1e}")
print(f"pulse flux, path / memory kernel: {pulse_flux:.6f} / {memory_flux:.6f}")
print(f"low-W slope, h=1: {slope_single.real:.4f} (pi/2 = {np.pi/2:.4f})")
print(f"low-W slope, h=0: {slope_double.real:.4f} (3pi/4 = {3*np.pi/4:.4f})")
print(f"sum rule, area / expected: {area/area_expected:.5f}")
print("INPUTS (rough, silicon-like)")
print(f"temperature: {temperature_K:.0f} K")
print(f"sound speed: {speed:.0f} m/s")
print(f"cell density: {cell_density*1e-27:.1f} per nm^3")
print(f"scattering constant A: {A:.1e} s")
print("STATIC RESULTS")
print(f"Debye angular frequency: {omega_D*1e-12:.2f} rad/ps")
print(f"shortest relaxation time 1/W_D: {1e12/W_D:.3f} ps")
print(f"W_D/(2 pi): {W_D/(2*np.pi)*1e-9:.2f} GHz")
print(f"acoustic heat capacity: {heat_capacity*1e-6:.3f} MJ/(m^3 K)")
print(f"static conductivity: {kappa0:.2f} W/(m K)")
print("ROLL-OFF, h=1: f, Re kappa, Im kappa [W/(m K)], loss, lag")
for f in (1e6, 1e7, 1e8, 1e9, 1e10):
    value = conductivity(2 * np.pi * f)
    print(f"{f*1e-6:7.0f} MHz {value.real:8.2f} {value.imag:7.2f} "
          f"{100*(1-value.real/kappa0):7.3f} % "
          f"{np.degrees(np.angle(value)):6.2f} deg")
print("MAIN CASE, 100 MHz")
print(f"W: {W:.4e} rad/s, W/W_D: {W/W_D:.4e}")
print(f"loss from leading square-root term: "
      f"{100*np.pi/2*np.sqrt(W/W_D/2):.3f} %")
print(f"phonon frequency where W tau = 1: {omega_cross/(2e12*np.pi):.3f} THz")
print(f"mean free path of that phonon, v/W: {speed/W*1e6:.2f} um")
print(f"single-tau model: tau = {tau_gray*1e12:.2f} ps, "
      f"loss = {100*gray_loss:.5f} %")
print(f"source power at x = v/W for 0.1 K/um: {source_power*1e-15:.3f} mW/um^3")
print("NEGLECTED EFFECTS: static kappa [W/(m K)], loss at 100 MHz")
print(f"heating through scattering only (h=0): {kappa0:.2f}, "
      f"{100*loss(W, h=0):.3f} %")
print(f"Bose heat capacity: {kappa_bose:.2f}, "
      f"{100*loss(W, quantum=True):.3f} %")
print(f"flattened (sine) branches: {kappa_flat:.2f}, "
      f"{100*loss(W, flattened=True):.3f} %")
print(f"boundary rate v/L, L = {wafer*1e3:.1f} mm: {kappa_wafer:.2f}, "
      f"{100*loss(W, extra_rate=boundary_rate):.3f} %")
print(f"thermal penetration depth, surface heating: {depth*1e6:.3f} um")
print(f"loss for profile with q = 1/depth: {100*nonuniform_loss:.2f} %")
print("ALL CHECKS PASSED")
```

Printed output:

```
TESTS
largest path-integration error (C=v=tau=1): 1.8e-11
pulse flux, path / memory kernel: -0.226446 / -0.226446
low-W slope, h=1: 1.5701 (pi/2 = 1.5708)
low-W slope, h=0: 2.3548 (3pi/4 = 2.3562)
sum rule, area / expected: 0.99996
INPUTS (rough, silicon-like)
temperature: 300 K
sound speed: 6400 m/s
cell density: 25.0 per nm^3
scattering constant A: 5.0e-17 s
STATIC RESULTS
Debye angular frequency: 72.94 rad/ps
shortest relaxation time 1/W_D: 3.759 ps
W_D/(2 pi): 42.34 GHz
acoustic heat capacity: 1.035 MJ/(m^3 K)
static conductivity: 159.43 W/(m K)
ROLL-OFF, h=1: f, Re kappa, Im kappa [W/(m K)], loss, lag
      1 MHz   158.57    0.86   0.540 %   0.31 deg
     10 MHz   156.71    2.68   1.707 %   0.98 deg
    100 MHz   150.83    8.23   5.398 %   3.12 deg
   1000 MHz   132.25   23.45  17.051 %  10.06 deg
  10000 MHz    76.27   48.81  52.163 %  32.62 deg
MAIN CASE, 100 MHz
W: 6.2832e+08 rad/s, W/W_D: 2.3619e-03
loss from leading square-root term: 5.398 %
phonon frequency where W tau = 1: 0.564 THz
mean free path of that phonon, v/W: 10.19 um
single-tau model: tau = 11.28 ps, loss = 0.00502 %
source power at x = v/W for 0.1 K/um: 0.663 mW/um^3
NEGLECTED EFFECTS: static kappa [W/(m K)], loss at 100 MHz
heating through scattering only (h=0): 159.43, 8.096 %
Bose heat capacity: 145.60, 5.907 %
flattened (sine) branches: 89.89, 9.563 %
boundary rate v/L, L = 0.5 mm: 157.70, 4.411 %
thermal penetration depth, surface heating: 0.700 um
loss for profile with q = 1/depth: 17.60 %
ALL CHECKS PASSED
```
